**What is being coloured.** Each vertex of the finite conflict graph is a wiring feature. An edge joins two different features that are too close to share a mask. Without stitches, each feature lies wholly on one mask. Write $s_v=+1$ for mask A and $s_v=-1$ for mask B, so that each edge $uv$ demands $s_us_v=-1$. These demands are the sole constraints. The masks are distinguishable: swapping A and B gives a different assignment. A feature without conflicts is a component of its own.

**The layer.** A model DRAM peripheral wiring layer consists of 40 mutually isolated conflict clusters: 12 four-cycles, 6 six-cycles and 22 three-feature chains. The clusters have no further edges, and the layer has no further features.

**Wrong attempt: closed loops taken as conflicts.** Start at feature 1 of a loop. Each edge switches the mask. Back at the start, the mask has therefore switched:

$$s_1=-s_1 .\qquad\text{(wrong)}$$

This is impossible, so no loop can be split. The 18 looped clusters block the layer, which has 0 legal assignments.

**The symptom.** Put the features of a four-cycle on A, B, A, B in order. All four edges, including the closing one, join different masks. A cluster declared impossible has been split.

**The faulty line.** It is $s_1=-s_1$. A loop of $n$ edges switches the mask $n$ times, not once, so the line should read

$$s_1=(-1)^n s_1 .$$

This is a contradiction for odd $n$ and an identity for even $n$.

**Mended, first half: why odd cycles forbid a split.** Multiply the edge demands around a cycle of length $n$. Each $s_v$ occurs twice, so the left side is $1$ and the right side is $(-1)^n$. A legal assignment therefore requires every cycle to be even.

**Mended, second half: why their absence suffices.** In each component choose a root $r$ and its mask. Let $d(v)$ be the number of edges on a shortest path from $r$ to $v$, and set

$$s_v=(-1)^{d(v)}s_r .$$

Across an edge $uv$, the distances differ by at most 1. Suppose they were equal. Take shortest paths from $r$ to $u$ and to $v$, and let $w$ be their common vertex farthest from $r$. Beyond $w$ the paths are disjoint and equally long. With the edge $uv$ they close a cycle of length

$$2\,[d(u)-d(w)]+1,$$

which is odd, contrary to the premise. So the distances differ by exactly 1, and $s_us_v=-1$ holds on every edge.

**Where $2^c$ comes from.** Every edge of a path from the root forces a switch, so the root's mask fixes its whole component. Each root has two choices, and no edge links different components. A splittable graph with $c$ components thus has

$$N=2^c$$

legal assignments.

**Size of the error.** All cycles in this layer are even, so it splits, with $c=$ 40. The correct count is $2^c$, or 1.10 × 10¹² to three figures, against the wrong answer 0. The attempt loses every legal assignment and falsely rejects 18 of the 40 clusters.